**Refraction of a 10 keV electron at a flat surface**

The program tests cos θ_in = cos θ / √(1 + U/E), where θ and θ_in are the glancing angles outside and inside, E is the vacuum kinetic energy and U is the depth of the mean potential energy. For E = 10 keV, θ = 1° and U = 12 eV, the output gives θ_in = 2.22°. It asserts agreement with integrated trajectories through smooth steps of two widths and with the node spacing of a numerically integrated Schrödinger wave. Further assertions cover the relativistic angle, the escape limit, both sensitivities and entry through a vertical island wall. For AlN, free-atom Hartree–Fock densities give an inner potential of 18.4 V, which would raise the angle to 2.65°. With the mean kept at 12 V, the periodic potential along the surface normal moves the main plane wave to 2.06°; the program asserts that a plane-wave matrix reproduces the energy at the Bloch wave number found by integration. The AlN estimates omit bonding, and the lattice lengths, mean free path, expansion and internal field are rough inputs.

## Numerical check

```python
# Refraction of a fast electron entering a solid at glancing incidence.
# Result under test: cos(theta_in) = cos(theta) / sqrt(1 + V0/E).
# theta, theta_in: angles from the surface plane outside and inside;
# E: vacuum kinetic energy; V0: depth of the mean potential (as energy).
# Internal calculations use Hartree atomic units; output uses eV, nm, degrees.
# The AlN part superposes free-atom Hartree-Fock densities (no bonding).
import numpy as np
from scipy.constants import physical_constants, fine_structure
from scipy.integrate import solve_ivp
from pyscf import gto, scf, dft

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e9
LIGHT = 1 / fine_structure
SLOW_LIMIT = 1e6          # very large light speed: Newtonian mechanics

energy_ev, inner_ev, angle_out = 10000.0, 12.0, 1.0
E, V0 = energy_ev / HARTREE, inner_ev / HARTREE
theta = np.radians(angle_out)


def momentum(kinetic, light=SLOW_LIMIT):
    return np.sqrt(2 * kinetic * (1 + kinetic / (2 * light**2)))


def refracted(angle_deg, depth, light=SLOW_LIMIT):
    ratio = momentum(E, light) / momentum(E + depth, light)
    return np.degrees(np.arccos(np.cos(np.radians(angle_deg)) * ratio))


def cross_step(p_normal, p_along, depth, width=1.0, light=SLOW_LIMIT,
               start=-30.0, stretch=1.0):
    """Integrate the motion through a smooth step; return final p_normal."""
    def motion(t, y):
        position, p = y
        gamma = np.sqrt(1 + (p**2 + p_along**2) / light**2)
        s = 1 / (1 + np.exp(-np.clip(position / width, -300, 300)))
        return [p / gamma, depth * s * (1 - s) / width]
    duration = stretch * 62 * width / abs(p_normal)
    path = solve_ivp(motion, (0, duration), [start * width, p_normal],
                     rtol=1e-10, atol=1e-12, max_step=duration / 200)
    return path.y[1, -1]


def flown_angle(angle_deg, depth, width=1.0, light=SLOW_LIMIT):
    a, p = np.radians(angle_deg), momentum(E, light)
    # relativistic motion is slower than p/m, so allow a little extra time
    pn = cross_step(p * np.sin(a), p * np.cos(a), depth, width, light,
                    stretch=1.05)
    return np.degrees(np.arctan2(pn, p * np.cos(a)))


# Main result against trajectories with two different surface widths
angle_in = refracted(angle_out, V0)
theta_in = np.radians(angle_in)
flown = [flown_angle(angle_out, V0, w) for w in (0.5, 4.0)]
assert max(abs(np.array(flown) - angle_in)) < 1e-5
sine_form = np.degrees(np.arcsin(np.sqrt(
    (E * np.sin(theta)**2 + V0) / (E + V0))))
assert abs(sine_form - flown[0]) < 1e-5
assert abs(angle_in - 2.2) < 0.05
small_angle = np.degrees(np.sqrt(theta**2 + V0 / E))
assert abs(small_angle - flown[0]) < 0.005

# Quantum test: measure the node spacing of a wave on both sides
k = momentum(E)
kx, kz = k * np.cos(theta), k * np.sin(theta)
normal_energy = E * np.sin(theta)**2


def wave(z, y):
    potential = -V0 / (1 + np.exp(-z))
    return [y[1], 2 * (potential - normal_energy) * y[0]]


def node(z, y):
    return y[0]


solution = solve_ivp(wave, (-80, 90), [1.0, 0.0], events=node,
                     rtol=1e-10, atol=1e-12, max_step=0.5)
nodes = solution.t_events[0]
node_angles = []
for side in (nodes[nodes < -22], nodes[nodes > 22]):
    node_angles.append(np.degrees(np.arctan(np.pi / np.diff(side).mean() / kx)))
assert abs(node_angles[0] - angle_out) < 1e-4
assert abs(node_angles[1] - angle_in) < 1e-4

# Relativistic refraction
angle_rel = refracted(angle_out, V0, LIGHT)
assert abs(flown_angle(angle_out, V0, light=LIGHT) - angle_rel) < 1e-5

# Smallest entrance angle inside; electrons below it cannot leave
angle_crit = np.degrees(np.arcsin(np.sqrt(V0 / (E + V0))))
p_in = momentum(E + V0)
for offset, returns in ((-0.05, True), (0.05, False)):
    a = np.radians(angle_crit + offset)
    final = cross_step(-p_in * np.sin(a), p_in * np.cos(a), V0,
                       start=30.0, stretch=4.0)
    assert (final > 0) == returns

# Sensitivities against finite differences of trajectories
index = np.sqrt(1 + V0 / E)
slope_angle = np.sin(theta) / (index * np.sin(theta_in))
slope_volt = np.degrees(1 / np.tan(theta_in) / (2 * (E + V0))) / HARTREE
trial = (flown_angle(1.02, V0) - flown_angle(0.98, V0)) / 0.04
assert abs(trial - slope_angle) < 1e-3
half_volt = 0.5 / HARTREE
trial = flown_angle(1, V0 + half_volt) - flown_angle(1, V0 - half_volt)
assert abs(trial - slope_volt) < 1e-3

# Entry through a vertical island wall: the normal is now along the beam
angle_wall = np.degrees(np.arcsin(np.sin(theta) / index))
p_forward = cross_step(kx, kz, V0)
assert abs(np.degrees(np.arctan2(kz, p_forward)) - angle_wall) < 1e-6

# AlN model: rough lattice lengths (nm) and internal coordinate
a_nm, c_nm, u = 0.311, 0.498, 0.382
period = c_nm / 2 / BOHR
volume = np.sqrt(3) / 2 * (a_nm / BOHR)**2 * period
atoms = []
for symbol, spin, height in (("Al", 1, 0.0), ("N", 3, u * c_nm / BOHR)):
    mol = gto.M(atom=symbol, spin=spin, basis="aug-cc-pvtz", verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-9
    mf.kernel()
    assert mf.converged
    dm = np.asarray(mf.make_rdm1()).sum(axis=0)
    grid = dft.gen_grid.Grids(mol)
    grid.level = 4
    grid.build()
    ao = mol.eval_gto("GTOval", grid.coords)
    charge = grid.weights * np.einsum("pi,ij,pj->p", ao, dm, ao)
    assert abs(charge.sum() - mol.nelectron) < 1e-3
    r2 = np.einsum("ij,ji->", mol.intor("int1e_r2"), dm)
    atoms.append((charge, np.linalg.norm(grid.coords, axis=1), height, r2))


def fourier(G):
    """Electron potential energy coefficient of the atom superposition."""
    total = 0
    for charge, r, height, _ in atoms:
        missing = np.sum(charge * (1 - np.sinc(G * r / np.pi)))
        total += missing * np.exp(-1j * G * height)
    return -4 * np.pi * total / (volume * G**2)


V_atoms = 2 * np.pi / (3 * volume) * sum(item[3] for item in atoms)
assert abs(abs(fourier(0.01)) / V_atoms - 1) < 0.01
angle_atoms = refracted(angle_out, V_atoms)

# Bloch wave along the normal: mean V0 plus periodic part from the atoms
G1, n_max = 2 * np.pi / period, 8
U = np.array([fourier(n * G1) for n in range(1, n_max + 1)])
orders = np.arange(1, n_max + 1)


def bloch_motion(z, y):
    pot = -V0 + 2 * np.real(np.sum(U * np.exp(1j * orders * G1 * z)))
    f = 2 * (pot - normal_energy)
    return [y[1], f * y[0], y[3], f * y[2]]


end = solve_ivp(bloch_motion, (0, period), [1, 0, 0, 1],
                rtol=1e-10, atol=1e-12).y[:, -1]
half_trace = (end[0] + end[3]) / 2
q = (2 * np.pi - np.arccos(complex(half_trace))) / period
m = np.arange(-25, 26)
H = np.diag((q + m * G1)**2 / 2 - V0).astype(complex)
for n in orders:
    H += np.diag(np.full(len(m) - n, U[n - 1]), -n)
    H += np.diag(np.full(len(m) - n, np.conj(U[n - 1])), n)
levels, vectors = np.linalg.eig(H)
nearest = np.argmin(abs(levels - normal_energy))
assert abs(levels[nearest] - normal_energy) < 1e-5
band = 1 + np.sum(levels.real < normal_energy - 1e-5)
in_gap = abs(half_trace) > 1
assert in_gap or band == 2      # justifies the choice of zone for q
weights = abs(vectors[:, nearest])**2
main_weight = weights[m == 0][0] / weights.sum()
angle_bloch = np.degrees(np.arctan(q.real / kx))

# Absorption, with a rough inelastic mean free path
mfp_nm = 15.0
absorb = p_in / (2 * mfp_nm / BOHR)
kz_in = p_in * np.sin(theta_in)
kz_abs = np.sqrt(2 * (normal_energy + V0 + 1j * absorb))
depth_nm = mfp_nm * np.sin(theta_in)
assert abs(BOHR / (2 * kz_abs.imag) / depth_nm - 1) < 0.01
shift_abs = np.degrees(np.arctan(kz_abs.real / kx)) - angle_in

# Heating and internal field, rough typical inputs
expansion, heating, field_mv_cm = 5e-6, 800.0, 5.0
heat_ev = -3 * expansion * heating * inner_ev
field_ev = field_mv_cm * 0.1 * depth_nm

print(f"Beam energy: {energy_ev:.0f} eV")
print(f"Inner potential: {inner_ev:.1f} V")
print(f"External glancing angle: {angle_out:.3f} deg")
print(f"Ratio V0/E: {V0 / E:.6f}")
print(f"sin^2 of external angle: {np.sin(theta)**2:.4e}")
print(f"Normal energy outside: {normal_energy * HARTREE:.3f} eV")
print(f"Normal energy inside: {(normal_energy + V0) * HARTREE:.3f} eV")
print(f"Refractive index: {index:.6f}")
print(f"sin of internal angle: {np.sin(theta_in):.6f}")
print(f"INTERNAL GLANCING ANGLE: {angle_in:.4f} deg")
print(f"Internal angle in radians: {theta_in:.5f} rad")
print(f"Trajectory angle, narrow step: {flown[0]:.4f} deg")
print(f"Trajectory angle, wide step: {flown[1]:.4f} deg")
print(f"Angle from wave nodes inside: {node_angles[1]:.4f} deg")
print(f"Small-angle formula: {small_angle:.4f} deg")
print(f"Relativistic internal angle: {angle_rel:.4f} deg")
print(f"Wave number outside: {k / BOHR:.3f} 1/nm")
print(f"Wave number inside: {p_in / BOHR:.3f} 1/nm")
print(f"Conserved parallel wave number: {kx / BOHR:.3f} 1/nm")
print(f"Normal wave number outside: {kz / BOHR:.3f} 1/nm")
print(f"Normal wave number inside: {kz_in / BOHR:.3f} 1/nm")
print(f"Smallest internal entrance angle: {angle_crit:.4f} deg")
print(f"Change of internal per external angle: {slope_angle:.4f}")
print(f"Change of internal angle per volt: {slope_volt:.4f} deg/V")
print(f"Angle after entry by island wall: {angle_wall:.4f} deg")
print(f"AlN rough a, c: {a_nm:.3f}, {c_nm:.3f} nm; u: {u:.3f}")
print(f"AlN bilayer period: {c_nm / 2:.3f} nm")
print(f"AlN free-atom inner potential: {V_atoms * HARTREE:.2f} V")
print(f"Internal angle with that potential: {angle_atoms:.3f} deg")
print(f"First periodic coefficient size: {abs(U[0]) * HARTREE:.2f} eV")
print(f"Second periodic coefficient size: {abs(U[1]) * HARTREE:.2f} eV")
print(f"Mean-potential kz*d/pi: {kz_in * period / np.pi:.3f}")
print(f"Bloch q*d/pi, real part: {q.real * period / np.pi:.3f}")
print(f"Bloch q, size of imaginary part: {abs(q.imag) / BOHR:.3f} 1/nm")
print(f"Normal energy lies in a gap: {'yes' if in_gap else 'no'}")
print(f"Angle from real Bloch wave number: {angle_bloch:.3f} deg")
print(f"Weight of that plane wave: {main_weight:.3f}")
print(f"Rough inelastic mean free path: {mfp_nm:.1f} nm")
print(f"Absorptive potential: {absorb * HARTREE:.2f} eV")
print(f"Intensity depth with refraction: {depth_nm:.3f} nm")
print(f"Depth if refraction ignored: {mfp_nm * np.sin(theta):.3f} nm")
print(f"Angle shift from absorption: {shift_abs:.4f} deg")
print(f"Rough linear expansion: {expansion:.1e} 1/K")
print(f"Rough temperature rise: {heating:.0f} K")
print(f"Inner potential change on heating: {heat_ev:.3f} V")
print(f"Angle shift from heating: {heat_ev * slope_volt:.4f} deg")
print(f"Rough internal field: {field_mv_cm:.1f} MV/cm")
print(f"Potential change over probed depth: {field_ev:.3f} V")
print(f"Angle shift size from field: {field_ev * slope_volt:.4f} deg")
print("checks complete")
```

Running it gives:

```
Beam energy: 10000 eV
Inner potential: 12.0 V
External glancing angle: 1.000 deg
Ratio V0/E: 0.001200
sin^2 of external angle: 3.0459e-04
Normal energy outside: 3.046 eV
Normal energy inside: 15.046 eV
Refractive index: 1.000600
sin of internal angle: 0.038766
INTERNAL GLANCING ANGLE: 2.2217 deg
Internal angle in radians: 0.03878 rad
Trajectory angle, narrow step: 2.2217 deg
Trajectory angle, wide step: 2.2217 deg
Angle from wave nodes inside: 2.2217 deg
Small-angle formula: 2.2225 deg
Relativistic internal angle: 2.2302 deg
Wave number outside: 512.317 1/nm
Wave number inside: 512.624 1/nm
Conserved parallel wave number: 512.239 1/nm
Normal wave number outside: 8.941 1/nm
Normal wave number inside: 19.872 1/nm
Smallest internal entrance angle: 1.9840 deg
Change of internal per external angle: 0.4499
Change of internal angle per volt: 0.0738 deg/V
Angle after entry by island wall: 0.9994 deg
AlN rough a, c: 0.311, 0.498 nm; u: 0.382
AlN bilayer period: 0.249 nm
AlN free-atom inner potential: 18.41 V
Internal angle with that potential: 2.652 deg
First periodic coefficient size: 6.44 eV
Second periodic coefficient size: 0.65 eV
Mean-potential kz*d/pi: 1.575
Bloch q*d/pi, real part: 1.460
Bloch q, size of imaginary part: 0.000 1/nm
Normal energy lies in a gap: no
Angle from real Bloch wave number: 2.060 deg
Weight of that plane wave: 0.822
Rough inelastic mean free path: 15.0 nm
Absorptive potential: 1.30 eV
Intensity depth with refraction: 0.581 nm
Depth if refraction ignored: 0.262 nm
Angle shift from absorption: 0.0021 deg
Rough linear expansion: 5.0e-06 1/K
Rough temperature rise: 800 K
Inner potential change on heating: -0.144 V
Angle shift from heating: -0.0106 deg
Rough internal field: 5.0 MV/cm
Potential change over probed depth: 0.291 V
Angle shift size from field: 0.0214 deg
checks complete
```
